\section*{Running Coupling and Vacuum-Polarization Logarithms in Muonic Hydrogen and Neon}

\section{A coupling that is merely rescaled}

Let a muon of reduced mass $m_r$ be bound to a point charge $Z$, with $\hbar=c=1$. Suppose that vacuum polarization multiplied the Coulomb potential $-Z\alpha/r$ by one constant, $1/(1-x)$. The nonrelativistic 1s energy $E_0=-m_rZ^2\alpha^2/2$ is quadratic in the coupling, so
\begin{equation}
\frac{E}{E_0}=\frac1{(1-x)^2}=1+2x+3x^2+\cdots .
\end{equation}
The $3x^2$ has two sources. The potential contains $x^2$, which gives $2x^2$ in first-order perturbation theory. The potential $x$ acting twice gives the other $x^2$.

In a real atom $x$ depends on the exchanged momentum $q$. If the electron mass $m$ is small compared with the atomic momentum $\kappa=Z\alpha m_r$, this dependence is logarithmic. A slowly varying logarithm can nearly be replaced by a constant, which is why a running coupling can resum it. As long as the effective coupling stays small, smallness of $m/\kappa$ makes this replacement valid. It does not by itself make the leading logarithms dominant, since they must also exceed the constants beside them.

\section{One electron loop}

For a static source, $q^2=-Q^2$ with $Q=|\mathbf q|$. Write the loop as $\Pi^{\mu\nu}=(q^2g^{\mu\nu}-q^\mu q^\nu)\Pi$, so that the photon propagator acquires the factor $1/(1-\Pi)$. It suffices to find the $q^\mu q^\nu$ term. After the two denominators are combined with parameter $x$ and the loop momentum is shifted, $k=l-xq$, the trace contributes $-8x(1-x)q^\mu q^\nu$. The fermion-loop sign, two vertices and two propagators give the factor $-4\pi\alpha$. Hence
\begin{equation}
-i\Pi=32\pi\alpha\int_0^1\!dx\,x(1-x)\int\!\frac{d^dl}{(2\pi)^d}\frac1{(l^2-\Delta)^2},
\end{equation}
with $\Delta=m^2+x(1-x)Q^2$. Near $d=4$ the inner integral is $i(C-\ln\Delta)/(16\pi^2)$, where the divergent $C$ does not depend on $Q$. We define $\alpha$ at zero momentum transfer and therefore subtract $\Pi(0)$. With $a=\alpha/\pi$ and $k=Q/m$ from here on, the result is $aP_1$, where
\begin{equation}
P_1=2\int_0^1\!dx\,x(1-x)\ln[1+x(1-x)k^2].
\label{P1}
\end{equation}
For $k\gg1$ the 1 in the logarithm drops out. Since $\int x(1-x)dx=1/6$ and $\int x(1-x)\ln[x(1-x)]dx=-5/18$,
\begin{equation}
P_1\to P_1^{\log}=\frac{L-5/3}{3},\qquad L=\ln\frac{Q^2}{m^2}.
\end{equation}
The constant $-5/3$ is not small compared with the $L$ of an ordinary muonic atom.

A second form shows the range of the potential. Put $x=(1+v)/2$, integrate by parts, and set $v=\tanh\theta$:
\begin{align}
P_1&=\int_0^1\!dv\,\frac{v^2(1-v^2/3)k^2}{4+(1-v^2)k^2}
=\int_0^\infty\!d\theta\,\frac{\rho_1k^2}{k^2+4\cosh^2\theta},\\
\rho_1&=\tfrac13v^2(3-v^2).
\end{align}
The boundary terms vanish, at $v=1$ because the logarithm is zero there. Division by $Q^2$ turns each $\theta$ into a Yukawa potential of mass $M=2m\cosh\theta$.

\section{More loops: reducible and irreducible parts}

A chain of separate insertions is a geometric series. If $P_2$ denotes the irreducible two-loop part,
\begin{equation}
\alpha_{\rm eff}(Q)=\frac{\alpha}{1-aP_1-a^2P_2-\cdots}.
\label{run}
\end{equation}
This covers polarization linear in the nuclear field.

To bound the logarithms in the irreducible parts, let $m\to0$ at fixed Euclidean $Q$. Collinear singularities would need a lightlike external momentum, and soft lines are suppressed by the integration measure. This power counting is the perturbative input. It means that $\alpha_{\rm eff}(Q)$ has a finite massless limit when expressed through $\alpha_{\rm eff}(\mu)$ instead of the coupling at zero momentum. By dimensions it is then a function of $Q/\mu$ and $\alpha_{\rm eff}(\mu)$. Differentiating and setting $\mu=Q$ gives
\begin{equation}
\frac{d\alpha_{\rm eff}}{dL}=b_1\alpha_{\rm eff}^2+b_2\alpha_{\rm eff}^3+\cdots,
\qquad b_1=\frac1{3\pi}.
\label{flow}
\end{equation}
Each derivative with respect to $L$ raises the power of $\alpha_{\rm eff}$ by at least one. The lowest term of the $n$th derivative is $n!\,b_1^n\alpha_{\rm eff}^{n+1}$, because differentiating $\alpha_{\rm eff}^j$ yields $jb_1\alpha_{\rm eff}^{j+1}$. The Taylor series in $L$ therefore has the leading terms
\begin{equation}
\alpha\sum_{n\ge0}\left(\frac{\alpha L}{3\pi}\right)^n=\frac{\alpha}{1-\alpha L/3\pi}.
\end{equation}
Neither $b_2$ nor an $O(\alpha^2)$ change of the starting value affects them.

For the inverse coupling, $d(1/\alpha_{\rm eff})/dL=-b_1-b_2\alpha_{\rm eff}-\cdots$. The first term is constant, so the second derivative starts at $\alpha_{\rm eff}^2$ and the $n$th at $\alpha_{\rm eff}^n$. In $1/\alpha_{\rm eff}$ the irreducible $n$-loop part carries $\alpha^{n-1}$. For $n\ge2$ it thus has at most $L^{n-1}$, one power fewer than the chain. Both counting rules were tested symbolically through the fifth derivative.

The two-loop part uses a density that is stated here, not derived. With $p=e^{-2\theta}$, replace $\rho_1$ by
\begin{align}
\rho_2={}&v\Big[\Big(1-\frac{v^2}{3}\Big)A+\frac{33+22v^2-7v^4}{12}\theta+\frac{5v-3v^3}{4}\Big],\\
A={}&(1+v^2)\big[4{\rm Li}_2(p)+2{\rm Li}_2(-p)\nonumber\\
&-6\theta\ln(1+p)-4\theta\ln v\big]\nonumber\\
&-6v[\theta+\ln(1+p)]-4v\ln v .
\end{align}
At large $Q$ it gives
\begin{equation}
P_2\to P_2^{\log}=\frac L4+\zeta(3)-\frac5{24},
\end{equation}
and hence $b_2=1/(4\pi^2)$. This limit and the absence of an $L^2$ term were tested numerically. The leading-logarithm sum does not depend on this density.

\section{Which momentum does the atom use?}

The 1s charge density $(\kappa^3/\pi)e^{-2\kappa r}$ has the Fourier transform
\begin{equation}
F(q)=\frac{4\kappa^3}{q}\,{\rm Im}\frac1{(2\kappa-iq)^2}
=\frac1{(1+q^2/4\kappa^2)^2}.
\end{equation}
If the Coulomb exchange is multiplied by $1+f(q)$, the first-order shift is
\begin{equation}
-\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi Z\alpha}{q^2}fF
=-\frac{2Z\alpha}\pi\int_0^\infty\!dq\,fF=-Z\alpha\kappa\langle f\rangle .
\end{equation}
The average is taken over $y=q/2\kappa$ with weight $(4/\pi)(1+y^2)^{-2}$. As $E_0=-Z\alpha\kappa/2$, the relative shift is $2\langle f\rangle$. The beta integral and the reflection formula for the gamma function give
\begin{equation}
\langle y^s\rangle=\frac{1-s}{\cos(\pi s/2)}
=1-s+\frac{\pi^2s^2}{8}+\cdots .
\end{equation}
The coefficients of $s$ and $s^2/2$ are $\langle\ln y\rangle=-1$ and $\langle\ln^2y\rangle=\pi^2/4$. The variance of $\ln q$ is $\pi^2/4-1=1.467$. The mean logarithm selects
\begin{equation}
Q_0=2\kappa/\mathrm e,\qquad \mathrm e=2.718\ldots
\end{equation}

Write $E/E_0=1+ae_1+a^2e_2+\cdots$, where a positive coefficient means added binding. Replacing $P_1$ by its logarithmic form gives $e_1=2P_1^{\log}(Q_0)$. This replacement fails at $q\sim m$, where the weight is $(4/\pi)dy=(2m/\pi\kappa)dk$. From Eq.~(\ref{P1}),
\begin{align}
\int_0^\infty\!(P_1-P_1^{\log})dk
&=2\int_0^1\!dx\,x(1-x)\frac{\pi}{\sqrt{x(1-x)}}=\frac{\pi^2}{4},
\end{align}
because $\int_0^\infty\ln(1+b^2/k^2)dk=\pi b$. Multiplying by $2\cdot2m/(\pi\kappa)$ yields
\begin{equation}
e_1=2P_1^{\log}(Q_0)+\pi\frac m\kappa+\cdots .
\label{e1}
\end{equation}
The first correction is thus linear in $m/\kappa$ and comes from soft exchanges.

The full mass dependence follows from the Yukawa form. Since $\langle e^{-Mr}/r\rangle=\kappa/(1+M/2\kappa)^2$,
\begin{equation}
e_1=2\int_0^\infty\!d\theta\,\frac{\rho_1}{[1+(m/\kappa)\cosh\theta]^2}.
\end{equation}

In the opposite limit, $\kappa\ll m$, Eq.~(\ref{P1}) gives $P_1\simeq k^2/15$. With $\langle q^2\rangle=4\kappa^2$ this means $e_1\to8\kappa^2/(15m^2)$. The electron loop then acts as a short-range interaction, and there is no large logarithm to resum.

\section{Second order, piece by piece}

\subsection{Two insertions in one exchange}

Let $P=P_1^{\log}(Q_0)$ and $\eta=\ln(q/Q_0)$, so $P_1^{\log}(q)=P+2\eta/3$ with $\langle\eta\rangle=0$. The reducible chain contributes
\begin{equation}
2\langle P_1^2\rangle\to2P^2+\tfrac89\Big(\frac{\pi^2}4-1\Big).
\end{equation}
The irreducible part contributes $2\langle P_2\rangle\to2P_2^{\log}(Q_0)$, since $P_2^{\log}$ is linear in $\ln q$.

\subsection{The one-loop potential acting twice}

Use units $\kappa=m_r=1$, $u_0=2re^{-r}$, and a perturbation $W$ with first-order energy $E_1$. Write the first-order wave function as $gu_0$. Its equation, multiplied by $u_0$, is
\begin{equation}
-\tfrac12(u_0^2g')'=(E_1-W)u_0^2 .
\end{equation}
With $I(r)=\int_0^r(W-E_1)u_0^2dr'$, one integration gives $u_0^2g'=2I$. The second-order energy is then
\begin{equation}
E_2=\int_0^\infty\!gI'\,dr=-\int_0^\infty\!g'I\,dr=-2\int_0^\infty\!\frac{I^2}{u_0^2}\,dr .
\end{equation}
This supplies the iterated term with the full electron mass.

Its logarithms can be found without the integral. The constant part $P$ of the potential, acting twice, gives $P^2$, as in the opening case. It also strengthens the binding and changes $\kappa$ to $\kappa(1+aP)$. The mean of $\eta$ then becomes $\ln(1+aP)\simeq aP$. The remaining perturbation $2a\eta/3$ no longer averages to zero, and its relative shift is $2\cdot(2a/3)\cdot aP$. This cross term is $\tfrac43P$ in $e_2$. The residual potential acting twice leaves a constant.

Collecting all parts,
\begin{equation}
e_2\to3P^2+\tfrac43P+2P_2^{\log}(Q_0)+c_2,\qquad c_2=1.80 .
\label{e2}
\end{equation}
The spread of $\ln q$ in the chain supplies 1.30 of $c_2$, and the iterated residual potential supplies the other 0.50. The formula was tested against the full-mass second-order calculation at $m/\kappa=10^{-5}$ and $10^{-6}$, with agreement within 0.005 in $e_2$.

\section{The self-consistent running coupling}

The cross term shows that the scale must follow the contracted orbit. Define
\begin{equation}
\alpha_*=\alpha_{\rm eff}(Q_*),\qquad
Q_*=\frac{2Z\alpha_*m_r}{\mathrm e},\qquad
E\simeq-\frac{m_rZ^2\alpha_*^2}{2}.
\label{main}
\end{equation}
Take the Coulomb potential with coupling $\alpha_*$ as the starting point. For $q$ of atomic size, Eq.~(\ref{flow}) gives
\begin{equation}
\alpha_{\rm eff}(q)=\alpha_*\Big[1+\frac{2\alpha_*}{3\pi}\ln\frac q{Q_*}+O(\alpha_*^2)\Big],
\end{equation}
where no coefficient contains $\ln(\kappa/m)$. The linear term has zero mean, because $Q_*$ is the logarithmic mean momentum of this new atom. The relative error is therefore $O(\alpha_*^2)$, apart from powers of $m/\kappa$ from soft exchanges. This estimate holds for the complete $\alpha_{\rm eff}$. If only $P_1^{\log}$ and $P_2^{\log}$ are retained, Eq.~(\ref{main}) still contains all relative terms $\alpha^nL^n$, but it contains the terms $\alpha^{n+1}L^n$ completely only for $n\le1$. From $n=2$ on, the irreducible part with $n+1$ loops also contributes to them, since it carries up to $L^n$.

The expansion confirms the factors. At first order $\alpha_*/\alpha=1+aP$. This moves $\ln Q_*$ by $aP$ and $P_1^{\log}$ by $\tfrac23aP$, hence
\begin{equation}
\frac{\alpha_*}\alpha=1+aP+a^2\Big(P^2+P_2^{\log}+\tfrac23P\Big)+\cdots .
\end{equation}
Squaring gives $2aP$ and $a^2(3P^2+\tfrac43P+2P_2^{\log})$, which is Eq.~(\ref{e2}) without $c_2$.

\section{Muonic neon: usable logarithms, weak dominance}

For hydrogen-like muonic neon the nuclear mass is set to the round value 20 atomic mass units. Then $m_r=105.06$ MeV, and
\begin{equation}
\kappa=\frac{10\times105.06}{137.036}=7.667\ {\rm MeV},\qquad
\frac\kappa m=15.00,\qquad\frac{Q_0}m=11.04 .
\end{equation}
Only 4.2\% of the exchange weight lies below $q=m$. Nevertheless, these soft exchanges matter:
\begin{equation}
2P=2.091,\qquad \pi m/\kappa=0.209,\qquad e_1=2.288 .
\end{equation}
The logarithmic form is 8.6\% below the full one-loop value, and the linear term slightly overshoots the difference of 0.197. A bare logarithm at scale $\kappa$, without the constant, would give 3.61, which is 58\% too large.

At second order the full-mass parts are
\begin{equation}
e_2=\underbrace{3.38}_{\rm chain}+\underbrace{3.00}_{\rm iterated}
+\underbrace{4.03}_{\rm irreducible}=10.40 .
\end{equation}
The irreducible part has only one logarithm, yet it is the largest. The logarithmic form with its constants gives 10.86, which is 4.4\% too high. The bare double logarithm $L^2/3$ at scale $\kappa$ gives 9.78, but this closeness hides a compensation. It assigns $2L^2/9=6.52$ to the chain, nearly twice the actual value, and nothing to the irreducible part.

The Coulomb binding is 279.7 keV. The one-loop shift is
\begin{equation}
0.0023228\times2.2879\times279736\ {\rm eV}=1487\ {\rm eV},
\end{equation}
and order $a^2$ adds 15.7 eV, for a sum of 1502 eV. Equation~(\ref{main}) with logarithmic polarization gives 1372 eV, which is 8.7\% low. Its terms beyond $a^2$ amount to about 0.1 eV. The error from finite electron mass is thus about a thousand times larger than what resummation adds beyond two loops.

\section{Muonic hydrogen: no logarithmic regime}

For hydrogen $m_r=94.96$ MeV, so $\kappa=0.693$ MeV and $\kappa/m=1.36$. The logarithmic mean momentum almost equals the electron mass, $Q_0/m=0.998$. Hence $L\simeq0$ and the constant decides the sign:
\begin{equation}
2P=-1.114,\qquad e_1=+0.323 .
\end{equation}
The linear correction $\pi m/\kappa=2.32$ would change the sum to 1.20, still far from 0.323. Stopping the expansion in $m/\kappa$ at its linear term is not enough here. The heavy-electron limit gives $8\kappa^2/(15m^2)=0.98$ and fails as well, so hydrogen lies between the two regimes.

The bare logarithm at scale $\kappa$ gives 0.406, apparently a fair estimate. At the equally plausible scale $2\kappa$ it gives 1.33. An estimate that changes threefold under this choice is not evidence for a leading logarithm.

The one-loop shift is 1.90 eV and order $a^2$ adds 0.017 eV. The logarithmic running formula gives $-6.5$ eV, a loss of binding instead of a gain. Using the full-mass $P_1$ and $P_2$ in $\alpha_{\rm eff}(Q_*)$ restores the sign but gives only 0.71 eV, 37\% of the sum of the first two orders.

The remaining one-loop deficit has a definite sign. In Eq.~(\ref{P1}) each integrand has the form $\ln(1+b\,\mathrm e^{2t})$ with $t=\ln k$, which is convex in $t$. The mean of a convex function exceeds its value at the mean, so
\begin{equation}
\langle P_1(q)\rangle>P_1(Q_0).
\end{equation}
In hydrogen the weight is spread across the bend of $P_1$, which lies near the zero of $P_1^{\log}$ at $q=\mathrm e^{5/6}m\simeq2.3m$. As much as 43\% of the weight lies below $m$. The logarithmic mean momentum does not represent that distribution. At second order the irreducible part supplies 0.925 of the total 1.212, so a chain of loops would miss most of the correction.

\section{How light must the electron be?}

The thresholds for the 1s state separate validity from dominance. The one-loop form $2P$ vanishes at $\kappa/m=\mathrm e^{11/6}/2=3.13$ and is negative below it. It is within 10\% of the full result from $\kappa/m\simeq13.5$ and within 1\% from about 73. The reducible chain equals the irreducible two-loop part at $\kappa/m\simeq21$. Neon lies just above the 10\% threshold and below this crossing.

Clear dominance comes much later. The leading terms of $P_1^2$ and $P_2$ have the ratio $(L^2/9)/(L/4)=4L/9$. This reaches ten at $L=22.5$, but the constants still matter there: $(P_1^{\log})^2/P_2^{\log}$ is only 7.3. With the constants included, a ratio of ten needs $L\simeq28.8$, or $Q/m\simeq1.8\times10^6$. For neon, the logarithmic form with its constant gives the one-loop shift to about nine percent, although the leading logarithms alone do not. A precise shift needs the full electron mass and the irreducible two-loop part.

These are comparisons within a nonrelativistic point-nucleus model. It omits relativistic corrections, muon self-energy, heavier loops and polarization nonlinear in the nuclear field. It also omits nuclear size. A uniform sphere with a rough rms radius of 3 fm reduces the neon 1s binding by about 4.5 keV at first order, three times the polarization shift. The energies above test the resummation and are not predictions of measured levels. The numerical output below lists the individual values.

\section*{Table of computed values}
\begin{verbatim}
1/alpha: 137.036 (pure number)
a = alpha/pi: 0.0023228 (pure number)
electron mass: 0.510999 MeV
muon mass: 105.6584 MeV
variance of ln q in 1s: 1.4674 (pure number)
constant c2: 1.7996 (pure number)
kappa/m where one-loop log form vanishes: 3.127 (pure number)
kappa/m for 10% one-loop log accuracy: 13.54 (pure number)
kappa/m for 1% one-loop log accuracy: 73.07 (pure number)
kappa/m where chain = irreducible part: 20.99 (pure number)
--- muonic H, Z = 1, 1s; shifts are added binding
reduced mass: 94.9645 MeV
kappa: 0.69299 MeV
kappa/m: 1.3561 (pure number)
(2 kappa/e)/m: 0.9978 (pure number)
share of exchanged momentum below m: 0.4315 (pure number)
Coulomb binding: 2528.493 eV
e1 full mass: 0.3233 (pure number)
e1 log form with constant: -1.1141 (pure number)
e1 bare log, scale kappa: 0.4062 (pure number)
e1 bare log, scale 2 kappa: 1.3304 (pure number)
e2 reducible chain: 0.13791 (pure number)
e2 iterated potential: 0.14911 (pure number)
e2 irreducible two-loop: 0.92465 (pure number)
e2 total full mass: 1.2117 (pure number)
e2 log form with c2: 3.973 (pure number)
e2 bare double log, scale kappa: 0.12375 (pure number)
one-loop shift full mass: 1.8988 eV
order a^2 shift full mass: 0.01653 eV
running shift, log alpha_eff: -6.5135 eV
running shift, full-mass alpha_eff: 0.71325 eV
running log shift beyond a^2: -7.23e-05 eV
--- muonic Ne, Z = 10, 1s; shifts are added binding
reduced mass: 105.063 MeV
kappa: 7.6668 MeV
kappa/m: 15.004 (pure number)
(2 kappa/e)/m: 11.039 (pure number)
share of exchanged momentum below m: 0.0424 (pure number)
Coulomb binding: 279736.1 eV
e1 full mass: 2.2879 (pure number)
e1 log form with constant: 2.0908 (pure number)
e1 bare log, scale kappa: 3.611 (pure number)
e1 bare log, scale 2 kappa: 4.5352 (pure number)
e2 reducible chain: 3.3753 (pure number)
e2 iterated potential: 3.0002 (pure number)
e2 irreducible two-loop: 4.0282 (pure number)
e2 total full mass: 10.404 (pure number)
e2 log form with c2: 10.861 (pure number)
e2 bare double log, scale kappa: 9.7797 (pure number)
one-loop shift full mass: 1486.6 eV
order a^2 shift full mass: 15.702 eV
running shift, log alpha_eff: 1372.3 eV
running shift, full-mass alpha_eff: 1392.5 eV
running log shift beyond a^2: 0.1 eV
Ne omitted size shift (lost binding): 4.5e+03 eV
\end{verbatim}
